\section*{The Image-Force Correction to the Fowler-Nordheim Exponent and Its Differential Equation}

\section*{The problem}

A metal electrode injects electrons into a dielectric under a strong field. An electron at the Fermi level tunnels through a barrier that the field tilts and the image force rounds. This problem finds how the rounding changes the tunnelling exponent, and what that means for a leakage measurement.

The electrode is flat. The dielectric has one parabolic conduction band of mass $m$ and no trapped charge. Energies are measured from the Fermi level, and the band edge at the electrode, without image force, lies at $\phi>0$. The algebra uses atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$. The symbol $F$ denotes the magnitude of the force on the electron, which equals the field inside the dielectric in these units. The relative permittivity in the image term is $\kappa$. Motion is along $x$, with the metal at $x<0$.

\section*{(a) Scaling the barrier}

\textbf{Question.} Find the barrier, the field $F_\phi$ that lowers its top to the Fermi level, and the WKB exponent $G$. Show that the ratio of $G$ to the exponent $G_0$ of the triangular barrier depends on $f=F/F_\phi$ alone.

\textbf{Solution.} An electron at distance $x$ from the metal is attracted by an image charge of opposite sign at distance $2x$, with force $1/[\kappa(2x)^2]$. Bringing the electron in from infinity gives the energy
\begin{equation}
-\int_x^\infty\frac{dx'}{4\kappa x'^2}=-\frac{1}{4\kappa x}.
\end{equation}
The barrier is therefore
\begin{equation}
U(x)=\phi-Fx-\frac{1}{4\kappa x}.
\end{equation}
At its top $U'=-F+1/(4\kappa x^2)=0$, so $x=1/(2\sqrt{\kappa F})$. The field term and the image term are then equal, each $\tfrac12\sqrt{F/\kappa}$, and
\begin{equation}
U_{\max}=\phi-\sqrt{F/\kappa},\qquad F_\phi=\kappa\phi^2 .
\end{equation}
Hence $U_{\max}=\phi(1-\sqrt f)$.

Now put $x=(\phi/F)s$. Since $F/(\kappa\phi^2)=f$,
\begin{equation}
U=\phi\left(1-s-\frac{f}{4s}\right)=\phi\,\frac{R}{s},\qquad R=s-s^2-\frac f4 .
\end{equation}
The turning points are the zeros of $R$, namely $s_\pm=\tfrac12(1\pm\sqrt{1-f})$. In the WKB approximation the transmission is $e^{-G}$ up to a prefactor, with
\begin{equation}
G=2\int\sqrt{2mU}\,dx=\frac{2\sqrt{2m}\,\phi^{3/2}}{F}\int_{s_-}^{s_+}\sqrt{\frac Rs}\,ds .
\end{equation}
Without the image force the integral is $\int_0^1\sqrt{1-s}\,ds=2/3$. Thus
\begin{equation}
G_0=\frac{4\sqrt{2m}\,\phi^{3/2}}{3F},\qquad
v(f)\equiv\frac{G}{G_0}=\frac32\int_{s_-}^{s_+}\sqrt{\frac Rs}\,ds .
\label{vdef}
\end{equation}
Field, barrier height and permittivity enter $v$ only through $f$; the mass cancels in the ratio.

The form $e^{-G}$ needs $G\gg1$. As $f\to1$ the barrier vanishes and $G\to0$, so $v$ remains well defined there while $e^{-G}$ ceases to be a good transmission.

\section*{(b) The differential equation}

\textbf{Question.} Find a linear second-order differential equation for $v(f)$ on $0<f<1$.

\textbf{Solution.} The first derivative is harmless, because the integrand vanishes at the moving endpoints:
\begin{equation}
v'=-\frac{3}{16}\int_{s_-}^{s_+}\frac{ds}{\sqrt{sR}} .
\label{vprime}
\end{equation}
Differentiating the integrand once more gives $R^{-3/2}$, which is not integrable at $s_\pm$. A loop integral removes this difficulty. Take $s$ complex and cut the plane along $[s_-,s_+]$. Going round both zeros changes the sign of $\sqrt R$ twice, so $\sqrt R$ is single-valued on a loop around the cut. It has opposite signs on the two sides of the cut, which are traversed in opposite directions, so both sides contribute equally. With the branch and direction that make $v$ positive,
\begin{equation}
v=\frac34\oint\frac{\sqrt R}{\sqrt s}\,ds .
\end{equation}
Because $s_->0$, the loop can leave $s=0$ outside, and $\sqrt s$ is also single-valued on it. For small changes of $f$ the loop stays fixed, away from the zeros, and we may differentiate under the integral. From $\partial R/\partial f=-1/4$,
\begin{equation}
\frac{\partial\sqrt R}{\partial f}=-\frac{1}{8\sqrt R},\qquad
\frac{\partial^2\sqrt R}{\partial f^2}=-\frac{1}{64R^{3/2}} .
\end{equation}

We seek a combination of the integrands of $v''$ and $v$ that is a total derivative, since such a derivative integrates to zero round the loop. Try
\begin{equation}
-\frac{f(1-f)}{64\,s^{1/2}R^{3/2}}-\frac{3}{16}\frac{R^{1/2}}{s^{1/2}}
=\frac{d}{ds}\left[\frac{s^{1/2}P}{R^{1/2}}\right],
\quad P=as^2+bs+c .
\label{exact}
\end{equation}
Carrying out the derivative and multiplying by $s^{1/2}R^{3/2}$ gives
\begin{equation}
-\frac{f(1-f)}{64}-\frac{3R^2}{16}
=\left(\frac P2+sP'\right)R-\frac{sP}{2}(1-2s).
\end{equation}
On the left,
\begin{equation}
R^2=s^4-2s^3+\left(1+\frac f2\right)s^2-\frac f2s+\frac{f^2}{16},
\end{equation}
and on the right $P/2+sP'=\tfrac52as^2+\tfrac32bs+\tfrac12c$. Equating powers of $s$:
\begin{align}
s^4:&\quad -\tfrac32a=-\tfrac3{16},\\
s^3:&\quad 2a-\tfrac12b=\tfrac38,\\
s^2:&\quad -\tfrac58af+b+\tfrac12c=-\tfrac3{16}\left(1+\tfrac f2\right),\\
s^1:&\quad -\tfrac38bf=\tfrac{3}{32}f,\\
s^0:&\quad -\tfrac18cf=-\tfrac{1}{64}f(1-f)-\tfrac{3}{256}f^2 .
\end{align}
The first three give $a=\tfrac18$, $b=-\tfrac14$, $c=\tfrac18-\tfrac f{32}$. The fourth then holds, and both sides of the fifth equal $-f/64+f^2/256$. Thus five conditions are met by three constants, and $P=\tfrac18[(1-s)^2-f/4]$.

The bracket in (\ref{exact}) is single-valued on the loop, so its derivative integrates to zero. Multiplying by $\tfrac34$ turns the left side into $f(1-f)v''-\tfrac3{16}v$. Therefore
\begin{equation}
\boxed{f(1-f)\,v''=\frac{3}{16}\,v},\qquad 0<f<1 .
\label{ode}
\end{equation}

A numerical case: at $f=0.5$ the defining integral gives $v=0.44095$, and differencing that integral gives $v''=0.33071$. The left side is $0.25\times0.33071=0.08268$, and the right side is $3\times0.44095/16=0.08268$.

\section*{(c) Selecting the solution}

\textbf{Question.} Which conditions fix $v$? Solve the equation.

\textbf{Solution.} At $f=0$ the barrier is triangular, so $v(0)=1$. At $f=1$ the turning points meet, so $v(1)=0$. These two values suffice. The difference $w$ of two solutions satisfying both vanishes at the ends and obeys $w''=3w/[16f(1-f)]$. At a positive maximum $w''$ would have to be non-positive, but the equation makes it positive. A negative minimum is excluded in the same way. Hence $w=0$.

The equation also gives a bound. Since $v>0$ inside the interval, $v''>0$: the curve is convex and lies below the chord joining its ends, so $v<1-f$.

For an explicit solution put $z=1-f$, so that $z(1-z)\,d^2v/dz^2=3v/16$. A leading power $z^r$ requires $r(r-1)=0$. The solution starting with $r=0$ is nonzero at $z=0$ and is excluded by $v(1)=0$. Insert $v=A\sum_{n\ge0}c_nz^{n+1}$ with $c_0=1$. The coefficient of $z^{n+1}$ gives
\begin{equation}
(n+1)(n+2)c_{n+1}-n(n+1)c_n=\frac{3}{16}c_n .
\end{equation}
Since $n^2+n+\tfrac3{16}=(n+\tfrac14)(n+\tfrac34)$,
\begin{equation}
c_{n+1}=\frac{(n+\frac14)(n+\frac34)}{(n+1)(n+2)}\,c_n ,
\end{equation}
which is the recursion of the hypergeometric series ${}_2F_1(\tfrac14,\tfrac34;2;z)$.

The amplitude $A$ follows from the barrier near $f=1$. There $s\approx\tfrac12$, and $R=(1-f)/4-(s-\tfrac12)^2$. The integral of $\sqrt R$ is the area of a half-disc of squared radius $(1-f)/4$, namely $\pi(1-f)/8$, and $1/\sqrt s\approx\sqrt2$. Hence
\begin{equation}
v\approx\frac32\sqrt2\,\frac{\pi(1-f)}8=\frac{3\pi}{8\sqrt2}(1-f)\approx0.833\,(1-f),
\end{equation}
and
\begin{equation}
v(f)=\frac{3\pi}{8\sqrt2}\,(1-f)\;{}_2F_1\!\left(\tfrac14,\tfrac34;2;1-f\right).
\end{equation}
The other end checks the amplitude. Gauss's sum at unit argument gives
\begin{equation}
{}_2F_1\!\left(\tfrac14,\tfrac34;2;1\right)=\frac{1}{\Gamma(\frac74)\Gamma(\frac54)}
=\frac{16}{3\,\Gamma(\frac34)\Gamma(\frac14)}=\frac{16}{3\pi\sqrt2},
\end{equation}
and the product with $3\pi/(8\sqrt2)$ is $1$.

The WKB exponent itself can be compared with the wave equation. At $f=0.4$, with equal masses in metal and barrier and a metal band $3\phi$ deep, the transmission $T$ was computed for $\Lambda=\sqrt{2m\phi}\,\phi/F=40$ and $80$. Since $G=\tfrac43\Lambda v$, the change of $-\ln T$ divided by $\tfrac43\times40$ estimates $v$. It gives $0.539$, against $0.537$ from the integral.

\section*{(d) Weak fields and the Fowler-Nordheim slope}

\textbf{Question.} Find $v$ for $f\ll1$. How does the image force change the magnitude of the current, and how does it change the slope of the exponent against $1/F$?

\textbf{Solution.} For small $f$, $s_-\approx f/4$ and $s_+\approx1$. Split the integral in (\ref{vprime}) at $\delta$ with $s_-\ll\delta\ll1$. Below $\delta$, $R\approx s-s_-$, and the substitution $s=s_-\cosh^2t$ gives
\begin{equation}
\int_{s_-}^{\delta}\frac{ds}{\sqrt{s(s-s_-)}}=2\,\mathrm{arcosh}\sqrt{\frac{\delta}{s_-}}\approx\ln\frac{4\delta}{s_-}.
\end{equation}
Above $\delta$, $R\approx s(1-s)$, and
\begin{equation}
\int_\delta^1\frac{ds}{s\sqrt{1-s}}=\ln\frac{1+\sqrt{1-\delta}}{1-\sqrt{1-\delta}}\approx\ln\frac4\delta .
\end{equation}
The sum is $\ln(16/s_-)=\ln(64/f)$, independent of $\delta$. So $v'\approx-\tfrac3{16}\ln(64/f)$, and integration from $v(0)=1$ gives
\begin{equation}
v\approx1+\frac3{16}f\ln f-\left(\frac98\ln2+\frac3{16}\right)f .
\label{small}
\end{equation}
The slope diverges logarithmically at $f=0$, so $v$ has no Taylor series there.

The reduction of the exponent is $G_0(1-v)$. Because $G_0f=4\sqrt{2m}/(3\kappa\sqrt\phi)$ does not contain $F$,
\begin{equation}
G_0-G\approx\frac{4\sqrt{2m}}{3\kappa\sqrt\phi}\left[\frac98\ln2+\frac3{16}+\frac3{16}\ln\frac1f\right].
\end{equation}
At weak field the image force thus multiplies the transmission by a factor that varies only as a power of the field, much more slowly than $e^{-G_0}$.

For the slope, hold $\phi$, $m$ and $\kappa$ fixed and let $u=1/F$. Then $G_0=Cu$ with constant $C$, and $df/du=-f/u$. Hence
\begin{equation}
\frac{dG}{du}=C\sigma,\qquad \sigma=v-fv' .
\end{equation}
Equation (\ref{ode}) makes the behaviour of $\sigma$ transparent:
\begin{equation}
\sigma'=-fv''=-\frac{3v}{16(1-f)},\qquad \sigma\approx1-\frac{3f}{16}\quad(f\ll1).
\end{equation}
The logarithm has cancelled. Someone who knows $m$ and reads the slope with the triangular formula, in which $C\propto\phi^{3/2}$, infers the apparent barrier $\phi\,\sigma^{2/3}$.

\section*{(e) An aluminium nitride film}

\textbf{Question.} Evaluate these results for a $10$ nm AlN film at $6$ MV/cm, with $\phi=2.5$ eV, $m=0.35\,m_e$ and $\kappa=4.5$, the optical permittivity. The barrier is a round value; mass and permittivity are rough AlN-like values.

\textbf{Solution.} The scaling field is $F_\phi=195.3$ MV/cm, or $1.953$ eV/angstrom as a force. Thus
\begin{equation}
f=\frac{6.0}{195.3}=0.0307,\qquad v=0.9501 .
\end{equation}
The bound $v<1-f=0.9693$ is respected. With $v''=5.983$, the left side of (\ref{ode}) is $0.0307\times0.9693\times5.983\approx0.178$, as is $3v/16$.

The triangular exponent is $G_0=26.62$, and
\begin{equation}
G=0.9501\times26.62\approx25.3,\qquad e^{G_0-G}=e^{1.327}=3.8 .
\end{equation}
The top of the barrier falls from $2.5$ to $2.06$ eV, about $18\%$, while the exponent falls by $5\%$. The image energy decays as $1/x$, so it lowers the barrier mainly near the electrode. The barrier is $4.10$ nm, or $41.0$ angstrom, wide, and the electron emerges into the conduction band inside the film.

The slope factor is $\sigma=0.9943$, and the apparent barrier is $2.49$ eV. In this model the image force raises the transmission nearly fourfold, yet it shifts the barrier read from the slope by only about $0.01$ eV.

\section*{(f) What the model leaves out}

\textbf{Question.} How large are the neglected effects for these numbers?

\textbf{Solution.} Each row changes one assumption and holds the others fixed. The last column is the factor on $e^{-G}$.
\begin{center}
\begin{tabular}{lrr}
Change & $\Delta G$ & Factor\\
Two-band dispersion & $-3.11$ & $22$\\
$m$ larger by $0.05\,m_e$ & $+1.75$ & $0.17$\\
Static $\kappa=9$ in image term & $+0.61$ & $0.54$\\
Trapped electrons, $10^{12}$ cm$^{-2}$ & $+0.45$ & $0.64$\\
Images in second electrode & $-0.03$ & $1.03$
\end{tabular}
\end{center}

The first row replaces $2mU$ under the root by $2mU(1-U/E_g)$, with a rough gap $E_g=6$ eV. Deep in the gap the wave then decays more slowly than a parabolic band predicts. This effect exceeds the image correction; its factor runs from $20$ to $31$ as the gap goes from $6.2$ to $5.5$ eV. It also changes the slope: with $E_g=6$ eV the triangular formula returns an apparent barrier of about $2.27$ eV instead of $2.49$ eV, a shift far larger than that due to the image force. The mass row also gives the error from a direction-dependent mass, if the mass along $x$ differs from the assumed one by $0.05\,m_e$.

The choice of $\kappa$ depends on whether the lattice can follow the electron. Differentiating the exponent gives
\begin{equation}
\frac{\partial G}{\partial\phi}=2\int\frac{m}{\sqrt{2mU}}\,dx=2\tau ,
\end{equation}
where $\tau$ is the time to cross the barrier at the local speed $\sqrt{2mU}/m$; the endpoint terms vanish because $U=0$ there. Here $\tau=5.3$ fs. For a rough phonon energy of $0.11$ eV, the angular frequency times $\tau$ is $0.89$. The lattice is neither frozen nor fully relaxed, so neither limiting permittivity is strictly justified.

The trapped electrons form a sheet midway through the film. At fixed voltage, half of the field step across the sheet is taken from the cathode side, which lowers the cathode field by $0.10$ MV/cm when $\kappa=9$.

Temperature acts through electrons above the Fermi level. Summing the Fermi function over transverse energy weights each normal energy $E$ by $k_BT\ln(1+e^{-E/k_BT})$. Integrating this weight times the transmission gives a current larger than at zero temperature by a factor of $1.37$ at $300$ K and $1.64$ at $373$ K. This factor depends on the field, so it also changes the measured slope: at $300$ K, the barrier read from a plot of $\ln(J/F^2)$ against $1/F$, with $J$ the current density, falls by about $0.04$ eV, more than the shift due to the image force. Emission over the barrier top has a Boltzmann exponent of $64$ at $373$ K, far above $G=25.3$, and is negligible here.

The wave equation, with a free-electron metal band $6$ eV deep and no second electrode, gives a transmission $1.9$ times $e^{-G}$. Here the metal is taken to begin where $U$ reaches the bottom of its band. The gain from the image force is then $3.6$, close to the WKB value of $3.8$; it moves between $3.5$ and $3.7$ if the image potential is cut at $-2$ eV or at the Fermi level, and falls to $3.3$ for a band $11$ eV deep.

\textbf{The real film.} AlN serves in interconnect stacks as a thin etch-stop or barrier layer; it is not itself a low-$k$ material. The field of $6$ MV/cm represents a stress test, well above ordinary operation, and lies below a rough breakdown field of $10$ MV/cm. Even at breakdown $f$ would be only $0.05$, so the weak-field form (\ref{small}) covers the useful range for these parameters. At lower stress the geometry changes: when $Fd$ falls below $\phi$, which for $d=10$ nm happens near $2.5$ MV/cm, the electron crosses the whole film and the present integral no longer applies. The real barrier depends on the metal and the interface. Real films also depart from a single parabolic band, which alone moves the estimated transmission by a factor of about $20$, and they contain traps. Conduction through traps may dominate the leakage; its size cannot be given without a trap density and energy. The fourfold image-force gain also belongs to the model. With the static permittivity it would be only $3.8\times0.54\approx2$, and with two-band dispersion at the optical permittivity about $2.2$. Moreover, about half of the reduction in the exponent, $0.71$ of $1.33$, arises within $0.3$ nm of the electrode, where a classical image, a continuum permittivity and an effective mass are not reliable. Replacing $x$ by $x+0.05$ nm in the image term is enough to cut the gain from $3.8$ to $2.5$. The gain is therefore an estimate of order of magnitude for a real interface. The numerical output lists the material values used here.

\section*{Table of computed values}
\begin{verbatim}
Check of the equation: f, v, v'', f(1-f)v'', 3v/16 (no units)
  0.02  0.965947  9.240565  0.181115  0.181115
  0.10  0.859439  1.790498  0.161145  0.161145
  0.50  0.440950  0.330712  0.082678  0.082678
  0.90  0.084115  0.175240  0.015772  0.015772
v'(1) from the integral: -0.8330
v(0.4): wave equation 0.5388, integral 0.5372
Example inputs (round or rough AlN-like values)
barrier 2.5 eV, field 6.0 MV/cm, film 10.0 nm
mass 0.35 m_e, optical kappa 4.5, static 9.0
gap 6.0 eV, phonon 0.11 eV, metal band 6.0 eV
breakdown field, rough: 10.0 MV/cm
Example results
F_phi: 195.3 MV/cm = 1.953 eV/angstrom
f: 0.03072
v: 0.95014, v': -1.4376, v'': 5.9832
f(1-f)v'': 0.178152, 3v/16: 0.178152
turning points: 0.0322 and 4.1344 nm
barrier width: 4.102 nm = 41.02 angstrom
barrier top above Fermi level: 2.062 eV
triangular exponent G0: 26.624
exponent with image force G: 25.296, G0-G: 1.327
WKB gain exp(G0-G): 3.77
slope factor v-fv': 0.99430
apparent barrier from slope: 2.4905 eV
Neglected effects (change of exponent; factor on transmission)
  two-band dispersion: -3.110; 22.418
  static kappa in image term: +0.611; 0.543
  images in second electrode: -0.032; 1.032
  mass larger by 0.05 m_e: +1.747; 0.174
  mid-film electrons 1e+12 cm^-2: +0.451; 0.637
cathode field lowered by trapped sheet: 0.101 MV/cm
current factor J(T)/J(0) at 300 K: 1.37
current factor J(T)/J(0) at 373 K: 1.65
traversal time: 5.30 fs
phonon frequency x time: 0.89
wave transmission / exp(-G): 1.91
wave gain, image over triangle: 3.61
over-barrier exponent at 373 K: 64.1
f at breakdown: 0.0512
\end{verbatim}
